# Spectrum and Spin Echo of a Singlet-Born Radical Pair

A light-driven electron transfer leaves two radicals, each with one unpaired electron. The transfer conserves spin, so a pair made from a singlet precursor starts as a singlet. This problem finds what such a pair shows in a magnetic resonance experiment, first in its spectrum and then in a two-pulse echo.

Let \(A_k\) and \(B_k\) be the components of the two spins ½, and \(S_k=A_k+B_k\). We set \(\hbar=1\) and write energies as angular frequencies. A strong field along \(z\) gives the spins resonance frequencies \(\omega_A\) and \(\omega_B\), with mean \(\bar\omega\) and difference \(\Delta=\omega_A-\omega_B\). Exchange adds \(J\,\mathbf A\cdot\mathbf B\), so that the singlet lies below the triplet by \(J\) when \(J>0\). The point-dipole coupling is
\[
H_{\rm dd}=\omega_\perp\left[\mathbf A\cdot\mathbf B-3(\mathbf A\cdot\mathbf n)(\mathbf B\cdot\mathbf n)\right],\qquad \omega_\perp=\frac{\mu_0g^2\mu_B^2}{4\pi\hbar r^3},
\]
where \(\mathbf n\) points from one radical to the other at an angle \(\theta\) to the field. Relaxation and recombination are neglected during the measurement. The states are
\[
|T_+\rangle=|\alpha\alpha\rangle,\quad |T_-\rangle=|\beta\beta\rangle,\quad |T_0\rangle,|S\rangle=\frac{|\alpha\beta\rangle\pm|\beta\alpha\rangle}{\sqrt2}.
\]

## (a) Which part of the coupling survives in a strong field, and what are the levels?

**Solution.** Choose \(\mathbf n=(\sin\theta,0,\cos\theta)\). Terms that change the total \(S_z\) connect levels separated by about \(\bar\omega\) or \(2\bar\omega\). They shift the levels by only about \(\omega_\perp^2/\bar\omega\), and we drop them. The products \(A_xB_z\) and \(A_zB_x\) go entirely. In
\[
A_xB_x=\tfrac12(A_xB_x+A_yB_y)+\tfrac12(A_xB_x-A_yB_y)
\]
the second bracket flips both spins the same way and goes too. The coefficient of \(A_zB_z\) is then \(\omega_\perp(1-3\cos^2\theta)\), which we call \(d\). The coefficient of \(A_xB_x+A_yB_y\) is \(\omega_\perp(1-\tfrac32\sin^2\theta)=-d/2\). With exchange added,
\[
H=\bar\omega S_z+\tfrac{\Delta}{2}(A_z-B_z)+a\,A_zB_z+b\,(A_xB_x+A_yB_y),
\]
\[
a=J+d,\qquad b=J-\tfrac d2 .
\]
The frame rotating at the microwave frequency merely shifts \(\bar\omega\).

In \(T_\pm\) we have \(A_zB_z=\tfrac14\), and the flip-flop term gives zero, so the energies are \(\pm\bar\omega+a/4\). In the other two states \(A_zB_z=-\tfrac14\). The flip-flop term exchanges \(\alpha\beta\) and \(\beta\alpha\) with amplitude \(b/2\), so it equals \(+b/2\) in \(T_0\) and \(-b/2\) in \(S\). The operator \(\tfrac12(A_z-B_z)\) turns \(T_0\) into \(\tfrac12S\) and \(S\) into \(\tfrac12T_0\). In the basis \((T_0,S)\), with Pauli matrices \(\sigma\),
\[
H=-\frac a4+\frac12(b\,\sigma_z+\Delta\,\sigma_x)=-\frac a4+\frac R2\,\sigma_n,
\]
\[
R=\sqrt{\Delta^2+b^2},\quad c=\frac bR,\quad s=\frac{\Delta}{R},\quad \sigma_n=c\,\sigma_z+s\,\sigma_x .
\]
Since \(\sigma_n^2=1\), the energies are \(-a/4\pm R/2\). Writing \(c=\cos2\varphi\) and \(s=\sin2\varphi\), the eigenstates are
\[
|2\rangle=\cos\varphi|T_0\rangle+\sin\varphi|S\rangle,\qquad |3\rangle=-\sin\varphi|T_0\rangle+\cos\varphi|S\rangle,
\]
with the upper sign for \(|2\rangle\).

## (b) What are the populations some time after birth?

**Solution.** The singlet is a superposition of \(|2\rangle\) and \(|3\rangle\). Their coherence acquires the phase \(Rt_0\) in a delay \(t_0\). Unresolved hyperfine fields give different pairs different \(\Delta\), with some spread \(\sigma\). Since \(dR/d\Delta=\Delta/R=s\), this spreads \(R\) by about \(\sigma_R=|s|\sigma\), which is much less than \(\sigma\) when \(|b|\gg|\Delta|\). For \(\sigma_Rt_0\gg1\) the phases are spread over many turns and the coherence averages away. The populations do not change:
\[
p_2=\sin^2\varphi=\frac{1-c}{2},\qquad p_3=\cos^2\varphi=\frac{1+c}{2},\qquad p_{T_\pm}=0 .
\]
This is far from thermal equilibrium: the two middle levels hold everything, while the highest and the lowest are empty.

## (c) Find the spectrum recorded with a weak pulse.

**Solution.** A pulse of small angle \(\beta\) about \(x\) changes the density operator by \(-i\beta[S_x,\rho]\). For an upper level \(m\) and a lower level \(n\), this creates the element
\[
\delta\rho_{nm}=i\beta\,(S_x)_{nm}(p_n-p_m),
\]
which then evolves as \(e^{i(E_m-E_n)t}\). As \(S_+\) raises \(S_z\), \((S_+)_{mn}=2(S_x)_{mn}\), and
\[
\langle S_+\rangle(t)=2i\beta\sum_{m,n}(p_n-p_m)\,|(S_x)_{mn}|^2\,e^{i(E_m-E_n)t}.
\]
Each line therefore has strength \((p_{\rm lower}-p_{\rm upper})|(S_x)_{mn}|^2\). It is positive for absorption and negative for emission.

The total \(S_x\) gives zero on the singlet, and \(S_x|T_0\rangle=(|T_+\rangle+|T_-\rangle)/\sqrt2\). Hence the squared matrix elements to either \(T_\pm\) are \(\tfrac12\cos^2\varphi\) from \(|2\rangle\) and \(\tfrac12\sin^2\varphi\) from \(|3\rangle\). The level with the larger share of \(T_0\) has the smaller share of \(S\), and so the smaller population. Each product has the same size:
\[
\tfrac12\sin^2\varphi\cos^2\varphi=\tfrac18\sin^22\varphi=\frac{s^2}{8}.
\]
The signs follow from the empty levels. \(T_+\) lies above, so transitions to it absorb; \(T_-\) lies below, so transitions to it emit. The level differences give

- \(T_+\leftrightarrow2\): \(\bar\omega+\tfrac a2-\tfrac R2\), strength \(+s^2/8\);
- \(T_+\leftrightarrow3\): \(\bar\omega+\tfrac a2+\tfrac R2\), strength \(+s^2/8\);
- \(2\leftrightarrow T_-\): \(\bar\omega-\tfrac a2+\tfrac R2\), strength \(-s^2/8\);
- \(3\leftrightarrow T_-\): \(\bar\omega-\tfrac a2-\tfrac R2\), strength \(-s^2/8\).

For \(|a|<R\) these are two doublets centred at \(\bar\omega\pm R/2\). Each has one absorbing and one emitting line, split by \(|a|\): this is the antiphase pattern. With rising frequency it reads emission, absorption, emission, absorption for \(a>0\), and the reverse for \(a<0\). For \(|a|>R\) the lines interleave differently, and two of one sign are followed by two of the other.

Two limits remove the spectrum. If \(a\to0\), the lines of each doublet coincide and cancel. If \(\Delta\to0\) at fixed \(b\ne0\), then \(s\to0\): nothing mixes the singlet with \(T_0\), and a singlet has no transitions.

## (d) In the sequence \(\beta_x\)–\(\tau\)–\(\pi_x\)–\(\tau\), along which axis does the echo lie?

The pulses are ideal and act equally on both spins. Compare the pair with one in thermal equilibrium, \(\rho=\tfrac14-\varepsilon S_z\) with small \(\varepsilon\).

**Solution.** Write \(H=\bar\omega S_z+H_0\). The two parts commute, because \(H_0\) conserves \(S_z\). The \(\pi\) pulse \(\Pi\) reverses \(S_z\), so \(e^{-i\bar\omega\tau S_z}\Pi=\Pi e^{+i\bar\omega\tau S_z}\), and the phases from the two intervals cancel:
\[
e^{-iH\tau}\,\Pi\,e^{-iH\tau}=e^{-iH_0\tau}\,\Pi\,e^{-iH_0\tau}.
\]
This refocusing holds at the time \(\tau\) after the second pulse. At other times a spread of \(\bar\omega\) dephases the signal, which is why it appears as an echo.

Now let \(Q\) be a rotation of both spins by \(\pi\) about \(x\), followed by exchange of A and B. The rotation reverses \(A_z\) and \(B_z\), and the exchange swaps them. Hence \(A_z-B_z\to-B_z+A_z\), which is unchanged. The products \(A_zB_z\) and \(A_xB_x+A_yB_y\) are also unchanged, so \(Q\) commutes with \(H_0\). It commutes with both pulses as well, since they are rotations of the total spin about \(x\).

The singlet vector changes sign under \(Q\), but its density operator does not. The delay \(t_0\) preserves this symmetry: the pair stays in the space of \(S\) and \(T_0\), where \(S_z=0\) and \(\bar\omega\) has no effect. The final density operator is thus even under \(Q\), while \(S_y\) is odd. Therefore
\[
\langle S_y\rangle=0 .
\]
The echo of the singlet-born pair, when present, lies along \(x\), the pulse axis. For the thermal pair the deviation \(-\varepsilon S_z\) is odd and \(S_x\) is even, so \(\langle S_x\rangle=0\) and the echo lies along \(y\). The two echoes are 90° out of phase. No assumption about the size of \(a\), \(b\) or \(\Delta\) was needed.

## (e) Find the echo for weak coupling, \(|b|\ll|\Delta|\).

**Solution.** The flip-flop term joins \(\alpha\beta\) and \(\beta\alpha\), which differ in energy by about \(\Delta\). We drop it here and find the resulting error in (f). The initial state is \(|S\rangle\langle S|=\tfrac14-\mathbf A\cdot\mathbf B\). During \(t_0\) the transverse components of A and B turn in opposite senses by \(\Delta t_0/2\), relative to the mean. Multiplying out the rotated components gives
\[
\begin{aligned}
\rho(t_0)=\tfrac14-A_zB_z&-\cos\Delta t_0\,(A_xB_x+A_yB_y)\\&-\sin\Delta t_0\,(A_yB_x-A_xB_y).
\end{aligned}
\]
The coupling has no effect in this interval, because \(A_zB_z=-\tfrac14\) in both states concerned.

The first pulse takes \(A_z\to A_z\cos\beta-A_y\sin\beta\) and \(A_y\to A_y\cos\beta+A_z\sin\beta\), and likewise for B. Among the resulting terms, those with one transverse and one \(z\) factor can become observable. From \(-A_zB_z\) we get \(+\sin\beta\cos\beta\,(A_yB_z+A_zB_y)\). From \(-\cos\Delta t_0\,A_yB_y\) we get the same operator times \(-\cos\Delta t_0\sin\beta\cos\beta\). Together they are
\[
\tfrac12\sin2\beta\,(1-\cos\Delta t_0)\,(A_yB_z+A_zB_y).
\]
The \(\sin\Delta t_0\) term gives products such as \(A_xB_z\). The coupling turns these into \(y\) magnetization of opposite sign on the two spins, so their sum vanishes, as (d) requires.

The \(\pi\) pulse reverses both \(A_z\) and \(B_z\). It refocuses the offsets but leaves \(aA_zB_z\) unchanged, so the coupling acts for the full time \(2\tau\). It makes A precess about \(z\) at the rate \(aB_z\):
\[
A_y\to A_y\cos(2a\tau B_z)-A_x\sin(2a\tau B_z).
\]
Since \(B_z=\pm\tfrac12\), the cosine is \(\cos a\tau\) and the sine is \(2B_z\sin a\tau\). With \(B_z^2=\tfrac14\),
\[
A_yB_z\to A_yB_z\cos a\tau-\tfrac12A_x\sin a\tau .
\]
The \(\pi\) pulse about \(x\) does not affect \(A_x\). Spin B contributes equally, and \({\rm Tr}(A_x^2)={\rm Tr}(B_x^2)=1\) in the four-dimensional space, so
\[
\langle S_x\rangle=-\tfrac12\sin2\beta\,(1-\cos\Delta t_0)\,\sin a\tau .
\]
After dephasing during \(t_0\) the cosine averages to zero:
\[
\boxed{\langle S_x\rangle=-\tfrac12\sin2\beta\,\sin\left[(J+d)\tau\right]}
\]
The modulation frequency is the signed sum of exchange and dipolar coupling in the present convention. At \(t_0=0\) there is no echo, because a rotation of both spins leaves a singlet unchanged. For pulse angles up to \(90^\circ\), the signal is largest at \(\beta=45^\circ\). At \(90^\circ\) it vanishes in this limit, because \(A_zB_z\) becomes \(A_yB_y\), which has no \(z\) factor.

For the thermal pair, \(-\varepsilon S_z\to\varepsilon\sin\beta\,(A_y+B_y)\) after the first pulse. The coupling multiplies the \(y\) part by \(\cos a\tau\), and the \(\pi\) pulse reverses it:
\[
\langle S_y\rangle=-2\varepsilon\sin\beta\,\cos a\tau .
\]
The thermal echo starts at full size as \(\tau\to0\). The singlet-born echo starts at zero, since its initial order is a correlation between the spins that the coupling must first convert into magnetization. Its sine is odd in \(a\), so its sign reveals the sign of the coupling.

## (f) Find the echo of a dephased pair for any coupling.

**Solution.** By (d) we may set \(\bar\omega=0\). Define \(|X\rangle=(|T_+\rangle+|T_-\rangle)/\sqrt2\). Then \(S_x|T_0\rangle=|X\rangle\), \(S_x|X\rangle=|T_0\rangle\) and \(S_x|S\rangle=0\). The fourth state, \((|T_+\rangle-|T_-\rangle)/\sqrt2\), is never reached. The signal is
\[
\langle S_x\rangle=2\,{\rm Re}\,\langle T_0|\rho|X\rangle ,
\]
so we follow the column \(v=(\langle T_0|\rho|X\rangle,\langle S|\rho|X\rangle)\).

From (b), the dephased state is \(\tfrac12(1-c\,\sigma_n)\) in the basis \((T_0,S)\). Its \(T_0T_0\) element is \(\tfrac12(1-c^2)=s^2/2\), and its \(ST_0\) element is \(-cs/2\). The first pulse takes \(|T_0\rangle\to\cos\beta|T_0\rangle-i\sin\beta|X\rangle\) and leaves \(|S\rangle\) alone. Hence
\[
v_1=\frac{i\,s\sin\beta}{2}\begin{pmatrix}s\cos\beta\\-c\end{pmatrix}.
\]
In each interval the energy \(a/4\) of \(X\) and the common energy \(-a/4\) of the other two states give a factor \(e^{ia\tau/2}\). The rest is \(W=\cos\frac{R\tau}2-i\sigma_n\sin\frac{R\tau}2\). The \(\pi\) pulse changes the signs of \(T_0\) and \(X\) but not of \(S\), so it multiplies \(v\) by \(\sigma_z\). The final column is \(e^{ia\tau}W\sigma_zWv_1\).

Use \(\sigma_n\sigma_z+\sigma_z\sigma_n=2c\), which also gives \(\sigma_n\sigma_z\sigma_n=2c\,\sigma_n-\sigma_z\). With \(k=1-\cos R\tau=2\sin^2\frac{R\tau}2\),
\[
W\sigma_zW=\sigma_z-ic\sin R\tau-c\,k\,\sigma_n .
\]
Its top row is \((1-ic\sin R\tau-c^2k,\;-csk)\). Acting on \((s\cos\beta,-c)\), this gives
\[
s\left[\cos\beta+c^2k(1-\cos\beta)-ic\cos\beta\sin R\tau\right].
\]
Multiplying by \(i s\sin\beta\,e^{ia\tau}/2\) and taking twice the real part,
\[
\begin{aligned}
\langle S_x\rangle=s^2\sin\beta\,\big\{&-\sin a\tau\,[\cos\beta+c^2(1-\cos\beta)(1-\cos R\tau)]\\
&+c\cos\beta\,\sin R\tau\,\cos a\tau\big\}.
\end{aligned}
\]
For \(c\to0\) this returns the result of (e). Unless \(\sin2\beta=0\), the leading correction is of first order in \(b/\Delta\), has size up to \(\tfrac12|c\sin2\beta|\), and oscillates at the high frequency \(R\).

## (g) What does a spread of \(\Delta\) do to this echo?

**Solution.** Let \(J\) and \(d\) be the same for all pairs. With \(\sigma_R\) the spread of \(R\) from (b), for \(\sigma_R\tau\gg1\) the terms in \(\sin R\tau\) and \(\cos R\tau\) average away, leaving
\[
\langle S_x\rangle=-\sin\beta\,\sin(a\tau)\,\left\langle s^2[\cos\beta+c^2(1-\cos\beta)]\right\rangle_\Delta .
\]
The modulation frequency is \(a\) without a weak-coupling assumption; the flip-flop coupling \(b\) alters only the amplitude.

If we start from the true singlet, coherence left from birth carries phases \(\pm Rt_0\), and the sequence can add \(\pm R\tau\). These contributions vanish too when \(t_0\) and \(|t_0-\tau|\) are long compared with \(1/\sigma_R\). Near \(\tau=t_0\) this argument does not apply.

A pair born with its three triplet states equally populated has \(\rho=\tfrac13(1-|S\rangle\langle S|)\). The unit operator gives no signal, so both the spectrum and the echo are \(-\tfrac13\) of those above. The sign of \(a\) can thus be read from the echo when the birth multiplicity is known.

## (h) Evaluate a model pair and recover its distance from the echo.

Take \(r=2.5\) nm, \(J/2\pi=0.2\) MHz, mean \(\Delta/2\pi=30\) MHz and a Gaussian spread of 5 MHz. All frequencies below are angular frequencies divided by \(2\pi\).

**Solution.** The dipolar constant is 52.041 MHz nm³, so \(\omega_\perp\) is \(52.041/2.5^3=3.331\) MHz. At \(\theta=90^\circ\), \(d=\omega_\perp\), and
\[
a=0.2+3.331=3.531,\qquad b=0.2-1.665=-1.465\ \text{MHz}.
\]
Then \(R=\sqrt{30^2+1.465^2}=30.036\) MHz and \(c=-0.049\). The doublets are centred at \(\pm15.018\) MHz from \(\bar\omega\), with lines \(1.765\) MHz to either side. They lie at \(-16.78\) (emission), \(-13.25\) (absorption), \(+13.25\) (emission) and \(+16.78\) MHz (absorption), each of strength \(0.9976/8=0.1247\) in magnitude.

At \(\theta=0\), \(d=-2\omega_\perp=-6.661\) MHz and \(a=-6.461\) MHz. The splitting is wider and the order of signs is reversed, as the numerical output shows.

For one pair at \(90^\circ\) with \(\beta=45^\circ\), the weak-coupling law has its first extremum, \(-0.5\), at \(\tau=1/(4\times3.531)=0.0708\) µs. The computed echo at this time is \(-0.4990\). Over the first 2 µs the law errs by at most 0.024 in \(\langle S_x\rangle\), close to the estimate \(|c|/2\). With \(\Delta\) four times larger the error falls to 0.006, as a first-order correction should.

For the ensemble, started as a true singlet and left for 2 µs, the predicted amplitude at \(45^\circ\) is 0.4992. At \(\beta=90^\circ\) it is 0.0026, the small remnant \(\langle s^2c^2\rangle\).

To recover the distance, read the spacing of the zeros of this ensemble echo once the fast terms have died out, which is half a modulation period. Then read the sign of the echo at a quarter period, \(\tau=1/(4|a|)\), where \(\cos a\tau=0\) removes the term in \(\sin R\tau\) found in (f). A negative value there means \(a>0\). The simulated echoes give \(a_{90}=3.5306\) and \(a_0=-6.4613\) MHz. Since \(a_{90}=J+\omega_\perp\) and \(a_0=J-2\omega_\perp\),
\[
\omega_\perp=\frac{a_{90}-a_0}{3}=3.331\ \text{MHz},\qquad J=\frac{2a_{90}+a_0}{3}=0.200\ \text{MHz},
\]
and \(r=(52.041/3.331)^{1/3}=2.50\) nm. The modulation frequency at a single orientation fixes only the sum \(J+d\); the second orientation separates exchange from the dipolar part. The recovery also relies on the point-dipole form, which assumes that each spin density is compact compared with \(r\). It needs two known orientations as well. In a disordered sample the echo is an average over \(\theta\), and this procedure does not apply as it stands.

## Table of computed values

```
distance r = 2.5 nm, J/2pi = 0.2 MHz
mean diff/2pi = 30.0 MHz, spread = 5.0 MHz
dipolar constant = 52.041 MHz nm^3
w_perp/2pi = 3.3306 MHz
largest level error of truncation = 0.00027 MHz
  (at theta = 30 deg, field frequency 9500 MHz)
theta = 90 deg: d/2pi = 3.3306 MHz
  a/2pi = 3.5306, b/2pi = -1.4653 MHz
  R/2pi = 30.0358 MHz, c = -0.04879, s^2 = 0.99762
  populations p2 = 0.52439, p3 = 0.47561
  line -16.7832 MHz, strength -0.12470, emission
  line -13.2526 MHz, strength +0.12470, absorption
  line +13.2526 MHz, strength -0.12470, emission
  line +16.7832 MHz, strength +0.12470, absorption
theta = 0 deg: d/2pi = -6.6613 MHz
  a/2pi = -6.4613, b/2pi = 3.5306 MHz
  R/2pi = 30.2070 MHz, c = 0.11688, s^2 = 0.98634
  populations p2 = 0.44156, p3 = 0.55844
  line -18.3341 MHz, strength +0.12329, absorption
  line -11.8729 MHz, strength -0.12329, emission
  line +11.8729 MHz, strength +0.12329, absorption
  line +18.3341 MHz, strength -0.12329, emission
single pair, 90 deg, beta = 45 deg: tau (us), <Sx>, weak law, <Sy>
  0.0500  -0.4474  -0.4477  0.0000
  0.0708  -0.4990  -0.5000  0.0000
  0.1000  -0.3975  -0.3988  0.0000
  0.2000  +0.4803  +0.4811  0.0000
  0.3000  -0.1828  -0.1817  0.0000
largest weak-law error, diff/2pi = 30 MHz: 0.0243
largest weak-law error, diff/2pi = 120 MHz: 0.0061
echo centre with spread of mean frequency: -0.4990
signal size 0.2 us after echo centre: 6.2e-08
ensemble, singlet aged 2.0 us, 90 deg:
  amplitude, beta = 45 deg: 0.49923
  amplitude, beta = 90 deg: 0.00260
  <Sx> at tau = 0.3 us, beta = 45 deg: -0.18141
a/2pi read from echo: 90 deg +3.5306, 0 deg -6.4613 MHz
recovered w_perp/2pi = 3.3306 MHz
recovered J/2pi = 0.2000 MHz
recovered distance = 2.5000 nm
```
